# Saturation of the On-Axis Electron Density in an Undoped Cylindrical Nanowire: verification in Python

```python
"""
Undoped cylindrical wire, electrons only, Maxwell-Boltzmann statistics.
Result under test: the electron density on the axis obeys
    n_axis < n_max = 8 eps kT / (q^2 R^2),
while the number of electrons per unit length, N, has no upper bound.
With N_star = 8 pi eps kT / q^2 and load = N / N_star:
    n_axis = n_max load/(1+load),  n_surface = n_max load (1+load).
R: wire radius, eps: wire permittivity, t: insulator thickness,
phi: potential in units of kT/q, measured from the quasi-Fermi potential,
so that n = n_i exp(phi).  The gate voltage is counted after subtraction
of the work-function difference.  SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q, k_B = const.e, const.k
temperature = 300.0
radius = 20e-9
thickness = 2e-9
eps_rel_wire, eps_rel_ins = 12.0, 4.0
n_i = 1e16
eps = eps_rel_wire * const.epsilon_0
v_thermal = k_B * temperature / q
kappa = q / (eps * v_thermal)
n_dos = 2 * (2 * np.pi * const.m_e * k_B * temperature / const.h**2) ** 1.5

# Derived formulas
n_max = 8 / (kappa * radius**2)
N_star = 8 * np.pi / kappa
cap = 2 * np.pi * eps_rel_ins * const.epsilon_0 / np.log(1 + thickness / radius)


def gate_voltage_of_load(load):
    surface = v_thermal * np.log(n_max * load * (1 + load) / n_i)
    return surface + q * N_star * load / cap


def load_of_gate_voltage(v_gate):
    return brentq(lambda x: gate_voltage_of_load(x) - v_gate,
                  1e-12, 1e4, xtol=1e-13, rtol=1e-12)


# Outward integration from the axis: y'' + y'/x = exp(y), y(0) = y'(0) = 0,
# where x = r sqrt(kappa n_axis) and n = n_axis exp(y).
def radial_equation(x, y):
    return [y[1], np.exp(y[0]) - y[1] / x]


def density_huge(x, y):
    return y[0] - 30.0


density_huge.terminal = True
x_start = 1e-3
shot = solve_ivp(radial_equation, (x_start, 5.0),
                 [x_start**2 / 4, x_start / 2], method="DOP853",
                 rtol=1e-11, atol=1e-13, events=density_huge,
                 dense_output=True)
assert len(shot.t_events[0]) == 1
x_diverge = shot.t_events[0][0]
x_test = np.linspace(0.1, 2.6, 26)
y_test, slope_test = shot.sol(x_test)
enclosed = x_test * slope_test
# first integral of the enclosed charge
assert np.allclose(x_test**2 * np.exp(y_test),
                   enclosed * (4 + enclosed) / 2, rtol=1e-6)
# density profile
assert np.allclose(np.exp(y_test), (1 - x_test**2 / 8) ** -2, rtol=1e-6)
# radius of divergence; the cut at y = 30 costs about 2e-7 relative
assert abs(x_diverge / np.sqrt(8) - 1) < 1e-6


def divergence_radius(n_axis):
    return x_diverge / np.sqrt(kappa * n_axis)


assert divergence_radius(0.98 * n_max) > radius
assert divergence_radius(1.02 * n_max) < radius


# Finite-volume solution of wire plus insulator; only the gate is prescribed.
def boltzmann(phi):
    n = n_i * np.exp(phi)
    return n, n


t_step = 0.05
t_grid = np.arange(0, 10.5, t_step)


def fermi_dirac(phi):
    eta = phi + np.log(n_i / n_dos)
    occupation = expit(eta[:, None] - t_grid**2)
    weight = 4 / np.sqrt(np.pi) * t_grid**2 * t_step
    n = n_dos * (occupation @ weight)
    dn = n_dos * ((occupation * (1 - occupation)) @ weight)
    return n, dn


cells_wire, cells_ins = 2000, 200
cells = cells_wire + cells_ins
step = radius / cells_wire
assert abs(cells_ins * step / thickness - 1) < 1e-12
r_node = step * np.arange(cells + 1)
r_face = (r_node[:-1] + r_node[1:]) / 2
eps_ratio = np.where(np.arange(cells) < cells_wire,
                     1.0, eps_rel_ins / eps_rel_wire)
link = eps_ratio * r_face / step
outer = np.minimum(r_face, radius)
inner = np.minimum(np.concatenate(([0.0], r_face[:-1])), radius)
area = (outer**2 - inner**2) / 2
in_wire = slice(0, cells_wire + 1)


def solve_gated_wire(v_gate, statistics):
    """Newton iteration; returns node densities in the wire and N."""
    phi_gate = v_gate / v_thermal
    phi = np.full(cells, phi_gate)
    link_left = np.concatenate(([0.0], link[:-1]))
    for _ in range(400):
        n, dn = np.zeros(cells), np.zeros(cells)
        n[in_wire], dn[in_wire] = statistics(phi[in_wire])
        right = np.append(phi[1:], phi_gate)
        left = np.concatenate(([phi[0]], phi[:-1]))
        residual = (link * (right - phi) - link_left * (phi - left)
                    - kappa * area * n)
        bands = np.zeros((3, cells))
        bands[0, 1:] = link[:-1]
        bands[1] = -link - link_left - kappa * area * dn
        bands[2, :-1] = link[:-1]
        change = solve_banded((1, 1), bands, -residual)
        phi = phi + change
        if np.max(np.abs(change)) < 1e-7:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    n_wire = statistics(phi[in_wire])[0]
    return n_wire, 2 * np.pi * np.sum(area[in_wire] * n_wire)


gate_voltages = [0.4, 0.5, 0.7, 1.0, 2.0]
rows = []
worst = 0.0
half = cells_wire // 2
for v_gate in gate_voltages:
    n_num, N_num = solve_gated_wire(v_gate, boltzmann)
    load = load_of_gate_voltage(v_gate)
    n_axis = n_max * load / (1 + load)
    n_surf = n_max * load * (1 + load)
    errors = [abs(N_num / (N_star * load) - 1), abs(n_num[0] / n_axis - 1)]
    assert max(errors) < 1e-3
    worst = max(worst, *errors)
    # surface layer at the highest voltage spans only about 20 mesh steps
    assert abs(n_num[-1] / n_surf - 1) < 5e-3
    n_avg_num = N_num / (np.pi * radius**2)
    assert abs(n_num[0] * (1 / n_avg_num + 1 / n_max) - 1) < 1e-3
    assert n_num[0] < n_max
    integrand = 2 * np.pi * r_node[:half + 1] * n_num[:half + 1]
    N_half = step * (np.sum(integrand) - (integrand[0] + integrand[-1]) / 2)
    w_half = 0.25 * load / (1 + load)
    assert abs(N_half / (N_star * w_half / (1 - w_half)) - 1) < 1e-3
    assert N_half < N_star / 3
    rows.append((v_gate, load, N_star * load, n_axis, n_surf, N_half))

# Fermi-Dirac statistics: the Boltzmann bound can be exceeded
fd_axis = {v: solve_gated_wire(v, fermi_dirac)[0][0] for v in (0.7, 2.0)}
assert fd_axis[2.0] > n_max

print(f"Wire radius R: {radius*1e9:.1f} nm")
print(f"Insulator thickness: {thickness*1e9:.1f} nm")
print(f"Relative permittivity, wire: {eps_rel_wire:.1f}")
print(f"Relative permittivity, insulator: {eps_rel_ins:.1f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Intrinsic density n_i: {n_i*1e-6:.2e} cm^-3")
print(f"Thermal voltage kT/q: {v_thermal*1e3:.3f} mV")
print(f"Bound on axis density n_max: {n_max*1e-6:.4e} cm^-3")
print(f"Bound on axis density n_max: {n_max:.4e} m^-3")
print(f"Line-density scale N_star: {N_star*1e-2:.4e} cm^-1")
print(f"Limit of number inside R/2: {N_star/3*1e-2:.4e} cm^-1")
print(f"Insulator capacitance per length: {cap*1e9:.4f} nF/m")
print(f"Divergence at x (integrated): {x_diverge:.6f}")
print(f"Square root of 8: {np.sqrt(8):.6f}")
for factor in (0.98, 1.02):
    print(f"Divergence radius, n_axis = {factor:.2f} n_max: "
          f"{divergence_radius(factor*n_max)*1e9:.3f} nm")
print("Gate sweep, Boltzmann statistics (formulas):")
print("V_G[V]  N/N_star  N[cm^-1]  n_axis[cm^-3]  n_axis/n_max")
for v_gate, load, N, n_axis, n_surf, N_half in rows:
    print(f"{v_gate:.1f}  {load:.4f}  {N*1e-2:.4e}  "
          f"{n_axis*1e-6:.4e}  {n_axis/n_max:.4f}")
print("V_G[V]  n_surface[cm^-3] (formula)  N inside R/2[cm^-1] (numerical)")
for v_gate, load, N, n_axis, n_surf, N_half in rows:
    print(f"{v_gate:.1f}  {n_surf*1e-6:.4e}  {N_half*1e-2:.4e}")
v_gate, load, N, n_axis, n_surf, N_half = rows[2]
print(f"Detailed state, gate voltage: {v_gate:.1f} V")
print(f"  constant rho: {radius*np.sqrt(1+1/load)*1e9:.3f} nm")
print(f"  average density: {N/(np.pi*radius**2)*1e-6:.4e} cm^-3")
print(f"  axis potential: {v_thermal*np.log(n_axis/n_i):.4f} V")
print(f"  surface potential: {v_thermal*np.log(n_surf/n_i):.4f} V")
print(f"  insulator voltage drop: {q*N/cap:.4f} V")
print(f"Largest relative error of N and n_axis: {worst:.1e}")
print(f"Hole/electron ratio on axis at {rows[0][0]:.1f} V: "
      f"{(n_i/rows[0][3])**2:.1e}")
print(f"Effective density of states: {n_dos*1e-6:.3e} cm^-3")
for v_gate, value in fd_axis.items():
    print(f"Fermi-Dirac n_axis/n_max at {v_gate:.1f} V: {value/n_max:.4f}")
print("OK")
```

It prints:

```
Wire radius R: 20.0 nm
Insulator thickness: 2.0 nm
Relative permittivity, wire: 12.0
Relative permittivity, insulator: 4.0
Temperature: 300 K
Intrinsic density n_i: 1.00e+10 cm^-3
Thermal voltage kT/q: 25.852 mV
Bound on axis density n_max: 3.4288e+17 cm^-3
Bound on axis density n_max: 3.4288e+23 m^-3
Line-density scale N_star: 4.3088e+06 cm^-1
Limit of number inside R/2: 1.4363e+06 cm^-1
Insulator capacitance per length: 2.3348 nF/m
Divergence at x (integrated): 2.828427
Square root of 8: 2.828427
Divergence radius, n_axis = 0.98 n_max: 20.203 nm
Divergence radius, n_axis = 1.02 n_max: 19.803 nm
Gate sweep, Boltzmann statistics (formulas):
V_G[V]  N/N_star  N[cm^-1]  n_axis[cm^-3]  n_axis/n_max
0.4  0.1192  5.1377e+05  3.6529e+16  0.1065
0.5  1.0589  4.5627e+06  1.7635e+17  0.5143
0.7  5.4055  2.3291e+07  2.8935e+17  0.8439
1.0  13.9783  6.0229e+07  3.1999e+17  0.9332
2.0  45.7667  1.9720e+08  3.3555e+17  0.9786
V_G[V]  n_surface[cm^-3] (formula)  N inside R/2[cm^-1] (numerical)
0.4  4.5759e+16  1.1790e+05
0.5  7.4757e+17  6.3575e+05
0.7  1.1872e+19  1.1521e+06
1.0  7.1790e+19  1.3112e+06
2.0  7.3389e+20  1.3956e+06
Detailed state, gate voltage: 0.7 V
  constant rho: 21.772 nm
  average density: 1.8534e+18 cm^-3
  axis potential: 0.4442 V
  surface potential: 0.5402 V
  insulator voltage drop: 0.1598 V
Largest relative error of N and n_axis: 1.6e-05
Hole/electron ratio on axis at 0.4 V: 7.5e-14
Effective density of states: 2.509e+19 cm^-3
Fermi-Dirac n_axis/n_max at 0.7 V: 0.8540
Fermi-Dirac n_axis/n_max at 2.0 V: 1.0480
OK
```
